# Piezoelectric coefficients of an AlN film clamped in its plane

## Problem

A uniform AlN film has its hexagonal axis, direction 3, along the film normal. Its lower face is bonded to a rigid substrate and its upper face is free. A voltage produces a field $E_3$ along the normal. The film can change its thickness, but its in-plane dimensions are fixed.

Define two coefficients for this situation:

$$
d_{33,f}=\frac{S_3}{E_3},\qquad e_{31,f}=-\frac{T_1}{E_3}.
$$

Here $S$ is the strain, with engineering shear components, and $T$ is the stress, positive in tension. Both are changes from the bonded state at zero field.

1. Express both coefficients through the compliances $s_{ij}$ and the strain coefficients $d_{3j}$ of the unclamped crystal.
2. Express them through the stiffnesses $C_{ij}$ and the stress coefficients $e_{3j}$, which are what density functional perturbation theory (DFPT) delivers, and show that the two forms agree.
3. Evaluate both for $C_{11}=400$, $C_{12}=140$, $C_{13}=110$, $C_{33}=390$ GPa, $e_{31}=-0.6$ and $e_{33}=1.5$ C/m². These are rough, rounded values of the size appropriate to wurtzite AlN, not the result of a calculation made here.

All elastic constants are taken at constant field. The film is treated as laterally uniform, and the stiffness of its electrodes is neglected.

## Hints

**Hint 1.** Decide for each direction whether the strain or the stress is prescribed. In the plane it is the strain, along the normal the stress.

**Hint 2.** The substrate exerts an in-plane stress. Find it first, then ask what it does to the thickness.

**Hint 3.** For the comparison in part 2, write out a few elements of the matrix identity $Cs=1$.

**Hint 4.** A DFPT calculation can hold the ions fixed while the cell is strained. Ask whether the ions in the film are fixed.

## Solution

### Which constants enter

Let $u$ be an internal displacement of the ions, scaled to be dimensionless. One coordinate suffices to show the structure. To second order, the electric enthalpy per undeformed volume is

$$
h=\tfrac12 S\cdot\bar C S+\tfrac12Ku^2-u\,\Lambda\cdot S
-E_3(\bar e\cdot S+Zu)-\tfrac12\bar\varepsilon E_3^2 .
$$

The barred quantities are frozen-ion constants, $K$ is the restoring constant of $u$ at fixed field, $\Lambda$ couples $u$ to strain, and $Z$ couples it to the field. All are second derivatives with the electrons relaxed, which is the information DFPT supplies. Constant and linear terms, including those of the spontaneous polarization and the built-in stress, are left out because only changes are wanted. The constants belong to the bonded state about which the expansion is made. They are identified with those of the unclamped crystal by neglecting their change with the built-in strain.

The ions move until $\partial h/\partial u=0$:

$$
Ku-\Lambda\cdot S-ZE_3=0,\qquad
u=\frac{\Lambda\cdot S+ZE_3}{K}.
$$

Inserting this $u$ turns all terms containing it into

$$
-\frac{(\Lambda\cdot S+ZE_3)^2}{2K}
=-\frac{(\Lambda\cdot S)^2}{2K}
-\frac{ZE_3}{K}\Lambda\cdot S-\frac{Z^2E_3^2}{2K}.
$$

The first term changes the stiffness, the second the piezoelectric coefficient and the third the permittivity:

$$
C=\bar C-\frac{\Lambda\Lambda^{\mathsf T}}K,\qquad
e=\bar e+\frac ZK\Lambda,\qquad
\varepsilon=\bar\varepsilon+\frac{Z^2}{K}.
$$

With several internal coordinates, $1/K$ becomes the inverse of the force-constant matrix, with rigid translations removed.

The stress is $T=\partial h/\partial S$ and the electric displacement is $D_3=-\partial h/\partial E_3$, so

$$
T=CS-eE_3,\qquad D_3=e\cdot S+\varepsilon E_3.
$$

Here $D_3$ is the change in charge per undeformed electrode area, and $E_3$ is the voltage divided by the undeformed thickness. The $e_{3j}$ are therefore the proper coefficients, defined by the charge that flows to electrodes deforming with the film.

Multiplying the stress law by $s=C^{-1}$ gives

$$
S=sT+dE_3,\qquad d=se.
$$

### Part 1: the compliance form

In the 6mm symmetry of wurtzite, a field along the axis drives no shear, and normal stresses produce no shear. Three equations remain:

$$
\begin{aligned}
S_1&=s_{11}T_1+s_{12}T_2+s_{13}T_3+d_{31}E_3,\\
S_2&=s_{12}T_1+s_{11}T_2+s_{13}T_3+d_{31}E_3,\\
S_3&=s_{13}(T_1+T_2)+s_{33}T_3+d_{33}E_3.
\end{aligned}
$$

The bond imposes $S_1=S_2=0$ and the free face imposes $T_3=0$. Subtracting the second equation from the first gives

$$
(s_{11}-s_{12})(T_1-T_2)=0.
$$

A stable crystal has $s_{11}-s_{12}>0$, because the stress $T_1=-T_2$ must cost elastic energy. Hence $T_1=T_2$, and the first equation becomes

$$
0=(s_{11}+s_{12})T_1+d_{31}E_3,\qquad
T_1=-\frac{d_{31}}{s_{11}+s_{12}}E_3.
$$

Stability under equal in-plane stresses likewise ensures $s_{11}+s_{12}>0$. The definition $e_{31,f}=-T_1/E_3$ now gives

$$
e_{31,f}=\frac{d_{31}}{s_{11}+s_{12}}.
$$

Inserting the same stress into the third equation,

$$
S_3=2s_{13}T_1+d_{33}E_3
=\left(d_{33}-\frac{2d_{31}s_{13}}{s_{11}+s_{12}}\right)E_3,
$$

and therefore

$$
d_{33,f}=d_{33}-\frac{2d_{31}s_{13}}{s_{11}+s_{12}}.
$$

The factor 2 counts the two in-plane directions.

### Part 2: the stiffness form

With $S_1=S_2=0$, the stress law reads

$$
0=T_3=C_{33}S_3-e_{33}E_3,\qquad
T_1=C_{13}S_3-e_{31}E_3.
$$

The first relation fixes $S_3$, which is then used in the second:

$$
d_{33,f}=\frac{e_{33}}{C_{33}},\qquad
e_{31,f}=e_{31}-\frac{C_{13}}{C_{33}}e_{33}.
$$

To compare with part 1, take row 3 of $C$ times column 1 of $s$, which must vanish:

$$
C_{13}(s_{11}+s_{12})+C_{33}s_{13}=0,\qquad
\frac{s_{13}}{s_{11}+s_{12}}=-\frac{C_{13}}{C_{33}}.
$$

The relation $e=Cd$ gives $e_{33}=2C_{13}d_{31}+C_{33}d_{33}$. Dividing by $C_{33}$,

$$
\frac{e_{33}}{C_{33}}=d_{33}+2d_{31}\frac{C_{13}}{C_{33}}
=d_{33}-\frac{2d_{31}s_{13}}{s_{11}+s_{12}},
$$

so the two forms of $d_{33,f}$ agree.

For the other coefficient, use $e_{31}=(C_{11}+C_{12})d_{31}+C_{13}d_{33}$. The terms in $d_{33}$ cancel:

$$
e_{31}-\frac{C_{13}}{C_{33}}e_{33}
=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)d_{31}.
$$

Row 1 of $C$ times the sum of columns 1 and 2 of $s$ equals 1:

$$
(C_{11}+C_{12})(s_{11}+s_{12})+2C_{13}s_{13}=1.
$$

Replacing $s_{13}$ by $-(C_{13}/C_{33})(s_{11}+s_{12})$ shows that the bracket above is $1/(s_{11}+s_{12})$. The forms of $e_{31,f}$ agree as well.

The effect of the clamp on the thickness response is

$$
d_{33}-d_{33,f}=-2d_{31}\frac{C_{13}}{C_{33}}.
$$

For $d_{31}<0$ and $C_{13}>0$ this is positive. A positive field would make the free film contract in plane. The substrate prevents this by pulling on the film, and the tension thins it. If $C_{13}=0$, the in-plane tension cannot affect the thickness and the two coefficients coincide.

### Part 3: numbers for AlN

Inversion of the stiffness matrix gives

$$
s_{11}+s_{12}=2.0923,\qquad s_{13}=-0.5901,\qquad
s_{33}=2.8970\ \text{TPa}^{-1}.
$$

Since $1\ \text{TPa}^{-1}\times1\ \text{C/m}^2=1$ pm/V, the relation $d=se$ yields, in pm/V,

$$
\begin{aligned}
d_{31}&=(s_{11}+s_{12})e_{31}+s_{13}e_{33}\\
&=2.0923(-0.6)-0.5901(1.5)=-2.141,\\
d_{33}&=2s_{13}e_{31}+s_{33}e_{33}\\
&=2(-0.5901)(-0.6)+2.8970(1.5)=5.054.
\end{aligned}
$$

With $s_{13}/(s_{11}+s_{12})=-0.2821$,

$$
d_{33,f}=5.054-2(-2.141)(-0.2821)=3.846\ \text{pm/V},
$$

$$
e_{31,f}=\frac{-2.1406}{2.0923}=-1.023\ \text{C/m}^2.
$$

The stiffness form gives the same values from $1.5/390$ and $-0.6-0.2821\times1.5$. The extra digits serve to compare the routes. The rough inputs justify no more than

$$
d_{33,f}\approx3.8\ \text{pm/V},\qquad
e_{31,f}\approx-1.0\ \text{C/m}^2,
$$

or about 2.0 and $-0.018$ in atomic units.

Clamping lowers the thickness response to about 76% of its free value. By contrast, $e_{31,f}$ is about 1.7 times $e_{31}$. The coefficient $e_{31}$ describes a crystal with all strains blocked, whereas the film may thicken. With $C_{13}>0$, this thickening adds to the in-plane tension.

For a 1 µm film under 1 V, the field is 1 MV/m. It is taken to point along the direction for which $e_{33}>0$; reversing the voltage or the polarity of the film reverses the signs below. The film thickens by about 3.8 pm, against 5.1 pm if it were free, and carries an in-plane tension of about 1.0 MPa.

The ions must be relaxed in these constants. In a separate round-number model with one internal coordinate, which does not represent AlN, relaxed ions give $d_{33,f}=3.8$ pm/V and frozen ions give $-1.2$ pm/V. The sign can change because $d_{33,f}$ has the sign of whichever $e_{33}$ is used, and the ionic term $Z\Lambda_3/K$ can outweigh the frozen-ion part.

The solution does not hold near a free side face of the film, where the normal in-plane stress must fall to zero. It also does not hold on a substrate that yields, which is the subject of the second variation.

## Variation 1: the charge produced by a load

*The electrodes are short-circuited, so $E_3=0$. Find the charge density $D_3$ when (a) a normal stress $T_3$ acts on the clamped film, and (b) the substrate imposes strains $S_1,S_2$ while the top face is free.*

Inserting $S=sT$ into $D_3=e\cdot S$, and using the symmetry of $s$, gives $D_3=d_{31}(T_1+T_2)+d_{33}T_3$.

**(a)** The clamping condition is $0=(s_{11}+s_{12})T_1+s_{13}T_3$, again with $T_1=T_2$. Thus

$$
D_3=\left(d_{33}-\frac{2d_{31}s_{13}}{s_{11}+s_{12}}\right)T_3
=d_{33,f}T_3 .
$$

**(b)** With $T_3=0$, adding the first two strain equations gives $S_1+S_2=(s_{11}+s_{12})(T_1+T_2)$. Therefore

$$
D_3=d_{31}(T_1+T_2)=e_{31,f}(S_1+S_2).
$$

The two strains need not be equal. An in-plane shear $S_6$ adds no charge, since $e_{36}=0$ in this symmetry.

## Variation 2: a substrate that yields

*The film, of thickness $t_f$, covers an isotropic substrate of thickness $t_s$, Young modulus $Y$ and Poisson ratio $\nu$. The stack is kept flat. Find the thickness changes of the film and of the substrate.*

Both layers share an in-plane strain $a$. In the substrate, equal in-plane stresses $T_s$ and a free normal direction give

$$
T_s=Ma,\qquad M=\frac{Y}{1-\nu},\qquad S_{3,s}=-\frac{2\nu}{Y}T_s.
$$

In the film, $a=(s_{11}+s_{12})T_1+d_{31}E_3$, hence

$$
T_1=\frac{a}{s_{11}+s_{12}}-e_{31,f}E_3 .
$$

No net in-plane force acts on the stack, so $t_fT_1+t_sT_s=0$. With $r=t_f/t_s$,

$$
a=\frac{r\,e_{31,f}E_3}{M+r/(s_{11}+s_{12})}.
$$

The film strain is $S_3=2s_{13}T_1+d_{33}E_3$, which becomes

$$
S_3=d_{33,f}E_3-2\frac{C_{13}}{C_{33}}a .
$$

For $r\to0$ the strain $a$ vanishes linearly in $r$ and the clamped result returns. For $r\to\infty$, $a\to d_{31}E_3$ and the film recovers $d_{33}$. With the model values $Y=150$ GPa and $\nu=0.25$, $S_3/E_3$ is 3.874 pm/V at $r=0.01$ and 3.849 pm/V at $r=0.001$, approaching 3.846 pm/V.

The substrate changes its thickness by

$$
t_sS_{3,s}=-\frac{2\nu}{Y}t_sT_s=\frac{2\nu}{Y}t_fT_1
\;\longrightarrow\;-\frac{2\nu e_{31,f}}{Y}\,t_fE_3
\qquad(r\to0).
$$

This does not vanish: the substrate strain falls as $1/t_s$, but it acts over the thickness $t_s$. Divided by $t_fE_3$, the limit is 3.41 pm/V for the model values of $Y$ and $\nu$, nearly as large as $d_{33,f}$. With this substrate the whole stack thus thickens by about 7.3 pm/V, more than even the free film would. The substrate's part scales as $\nu/Y$, so with a much stiffer substrate or a much smaller $\nu$ the total can stay below the free value. In this geometry, the thickness change of the stack must not be taken for that of the film. Subtracting the substrate's part leaves the film's own thickness change, which gives $d_{33,f}$ in the limit $r\to0$. A film driven under a small electrode needs a separate calculation, because its substrate is not uniformly strained.

The numerical output below lists the values to more digits.

## Computed values

```
Rough AlN-sized inputs
C11 = 400 GPa
C12 = 140 GPa
C13 = 110 GPa
C33 = 390 GPa
C44 = 120 GPa
e31 = -0.6 C/m^2
e33 = 1.5 C/m^2
Compliances and free-crystal coefficients
s11 = 2.9692 1/TPa
s12 = -0.8769 1/TPa
s13 = -0.5901 1/TPa
s33 = 2.8970 1/TPa
s11+s12 = 2.0923 1/TPa
d31 = -2.1406 pm/V
d33 = 5.0536 pm/V
s13/(s11+s12) = -0.2821
C13/C33 = 0.2821
Clamped film
d33f from s and d = 3.8462 pm/V
d33f from direct solution = 3.8462 pm/V
d33 - d33f = 1.2075 pm/V
d33f/d33 = 0.7611
e31f from s and d = -1.0231 C/m^2
e31f from direct solution = -1.0231 C/m^2
e31f/e31 = 1.7051
d33f = 1.9778 atomic units
e31f = -0.01788 atomic units
Film under voltage
thickness = 1.0 micrometre
voltage = 1.0 V
field = 1.0 MV/m
in-plane stress = 1.0231 MPa
clamped thickness change = 3.8462 pm
free thickness change = 5.0536 pm
Flat stack with model substrate
Y = 150 GPa, nu = 0.25
film S3/E3 at thickness ratio 0.01 = 3.8743 pm/V
film S3/E3 at thickness ratio 0.001 = 3.8490 pm/V
substrate part at ratio 0.001 = 3.4021 pm/V
substrate part, thin-film limit = 3.4103 pm/V
Internal-coordinate model, not AlN
relaxed-ion d33f = 3.8131 pm/V
frozen-ion d33f = -1.1628 pm/V
relaxed-ion e31f = -1.0620 C/m^2
frozen-ion e31f = 0.4163 C/m^2
```
